# Pseudohydrogen charges for the back surface of a GaAs contact slab: a numerical check

```python
"""
Result under test: a pseudohydrogen closing a dangling bond of an atom with v
valence electrons in tetrahedral GaAs needs nuclear charge Z = 2 - v/4,
that is 1.25 on Ga (v = 3) and 0.75 on As (v = 5).

Independent road: sp3 tight-binding slabs are diagonalized. Z follows either
from the number of states below midgap, or from the charge of each face
averaged over one bulk period. The bond rule is not used in those results.
Symbols: a lattice constant, d bond vector in units of a/4, k wave vector
parallel to the surface, sigma face charge density, t slab thickness.
Energies are in eV. Tight-binding parameters are round model inputs.
"""
import numpy as np
from scipy import constants as const

VALENCE = {"Ga": 3, "As": 5}
LEVELS = {"Ga": np.array([-2.7, 3.7, 3.7, 3.7]),
          "As": np.array([-8.3, 1.0, 1.0, 1.0])}
V_SS, V_XX, V_XY = -6.4, 1.9, 5.1
V_SAS_PGA, V_PAS_SGA = 4.5, 5.8
H_LEVEL = {"Ga": -1.3, "As": 2.1}   # level of the pseudohydrogen on each host
H_COUPLING = -5.0                 # to the dangling sp3 hybrid
AS_BONDS = np.array([[1, 1, 1], [-1, -1, 1], [1, -1, -1], [-1, 1, -1]])


def bond_matrix(d):
    """Hamiltonian block with As orbitals as rows and Ga orbitals as columns."""
    m = np.zeros((4, 4))
    m[0, 0] = V_SS
    m[0, 1:] = V_SAS_PGA * d
    m[1:, 0] = -V_PAS_SGA * d
    m[1:, 1:] = V_XY * np.outer(d, d)
    m[[1, 2, 3], [1, 2, 3]] = V_XX
    return m / 4


def chain_atoms(first, count):
    """One atom per layer, usable for both (001) and (111) slabs."""
    atoms, species, position = [], first, np.zeros(3, int)
    for _ in range(count):
        atoms.append((species, position.copy()))
        if species == "As":
            position = position + np.array([1, 1, 1])
            species = "Ga"
        else:
            position = position + np.array([-1, 1, 1])
            species = "As"
    return atoms


def build_slab(atoms, cell, passivate=True, h_shift=0.0, h_coupling=H_COUPLING):
    cell = np.array(cell, float)
    inverse = np.linalg.pinv(cell)
    onsite = [LEVELS[s] for s, _ in atoms]
    sites = [(s, r) for s, r in atoms]
    starts = [4 * i for i in range(len(atoms))]
    size = 4 * len(atoms)
    hops, hosts = [], []
    for i, (species, r) in enumerate(atoms):
        bonds = AS_BONDS if species == "As" else -AS_BONDS
        for d in bonds:
            partner = None
            for j, (other, position) in enumerate(atoms):
                if other == species:
                    continue
                difference = r + d - position
                n = np.rint(difference @ inverse)
                if np.allclose(n @ cell, difference):
                    partner = j
                    break
            if partner is not None:
                if species == "As":
                    hops.append((4 * i, 4 * partner, bond_matrix(d), d))
            else:
                hosts.append(species)
                if passivate:
                    hybrid = np.r_[1, d].reshape(4, 1) / 2
                    hops.append((4 * i, size, h_coupling * hybrid, d))
                    onsite.append(np.array([H_LEVEL[species] + h_shift]))
                    sites.append(("H", r + d))
                    starts.append(size)
                    size += 1
    return dict(sites=sites, starts=starts, hops=hops, hosts=hosts,
                onsite=np.concatenate(onsite), inverse=inverse,
                valence=sum(VALENCE[s] for s, _ in atoms))


def hamiltonian(slab, angles):
    k = slab["inverse"] @ np.array(angles)
    size = len(slab["onsite"])
    h = np.zeros((size, size), complex)
    for i, j, block, d in slab["hops"]:
        rows, columns = block.shape
        h[i:i + rows, j:j + columns] += block * np.exp(1j * (k @ d))
    return h + h.conj().T + np.diag(slab["onsite"])


def mesh(n):
    angle = 2 * np.pi * (np.arange(n) + 0.5) / n - np.pi
    return [(x, y) for x in angle for y in angle]


def spectrum(slab, n):
    return np.array([np.linalg.eigvalsh(hamiltonian(slab, q)) for q in mesh(n)])


def filled_count(energies):
    counts = np.sum(energies < midgap, axis=1)
    assert np.all(counts == counts[0])
    return int(counts[0])


def face_results(slab, normal, period, n=8):
    """Required Z at bottom and top, and bottom charge with ordinary H."""
    orbital_population = np.zeros(len(slab["onsite"]))
    points = mesh(n)
    for q in points:
        energy, vector = np.linalg.eigh(hamiltonian(slab, q))
        occupied = vector[:, energy < midgap]
        orbital_population += 2 * np.sum(abs(occupied)**2, axis=1) / len(points)
    population = np.add.reduceat(orbital_population, slab["starts"])
    core = np.array([VALENCE.get(s, 0) for s, _ in slab["sites"]])
    height = np.array([r @ np.array(normal) for _, r in slab["sites"]])
    is_h = np.array([s == "H" for s, _ in slab["sites"]])
    center = (height[~is_h].min() + height[~is_h].max()) / 2
    weight = np.clip((center + period / 2 - height) / period, 0, 1)
    charge = core - population      # pseudohydrogen nuclei not yet included
    bottom_h = np.sum(is_h & (height < center))
    top_h = np.sum(is_h & (height > center))
    bottom = np.sum(weight * charge)
    top = np.sum((1 - weight) * charge)
    return -bottom / bottom_h, -top / top_h, bottom + bottom_h


# Bulk band edges at the zone centre
bulk = np.zeros((8, 8))
bulk[:4, 4:] = sum(bond_matrix(d) for d in AS_BONDS)
bulk = bulk + bulk.T + np.diag(np.r_[LEVELS["As"], LEVELS["Ga"]])
bulk_levels = np.linalg.eigvalsh(bulk)
valence_top, conduction_bottom = bulk_levels[3], bulk_levels[4]
gap = conduction_bottom - valence_top
midgap = (valence_top + conduction_bottom) / 2
assert gap > 1.0

rule = {s: 2 - v / 4 for s, v in VALENCE.items()}
cell_001 = [[2, 2, 0], [2, -2, 0]]
cell_111 = [[2, -2, 0], [0, 2, -2]]
cell_110 = [[2, -2, 0], [0, 0, 4]]
print(f"Model bulk gap: {gap:.3f} eV")
for s in ("Ga", "As"):
    print(f"{s}: electrons supplied per bond {VALENCE[s]/4:.2f}; "
          f"bond-rule Z {rule[s]:.2f} e")

# Slabs with two like faces: count states, remove pseudohydrogens, shift Fermi level
for s in ("Ga", "As"):
    atoms = chain_atoms(s, 33)
    slab = build_slab(atoms, cell_001)
    energies = spectrum(slab, 6)
    filled = filled_count(energies)
    needed = (2 * filled - slab["valence"]) / len(slab["hosts"])
    assert len(slab["hosts"]) == 4 and set(slab["hosts"]) == {s}
    assert abs(needed - rule[s]) < 1e-12
    gamma = np.linalg.eigvalsh(hamiltonian(slab, (0, 0)))
    all_levels = np.r_[energies.ravel(), gamma]
    inside = (all_levels > valence_top + 0.05) & (all_levels < conduction_bottom - 0.05)
    assert not np.any(inside)
    bare = spectrum(build_slab(atoms, cell_001, passivate=False), 6)
    bare_inside = np.sum((bare > valence_top + 0.05) & (bare < conduction_bottom - 0.05))
    assert bare_inside > 0
    electrons = slab["valence"] + len(slab["hosts"])
    number = round(electrons * len(energies) / 2)
    fermi = np.sort(energies.ravel())[number - 1]
    assert fermi < valence_top if s == "Ga" else fermi > conduction_bottom
    print(f"{s}-{s} (001), 33 layers: valence electrons {slab['valence']}, "
          f"filled states {filled}")
    print(f"  Z from state count: {needed:.4f} e")
    print(f"  gap states per k point, bare slab: {bare_inside/len(energies):.2f}; "
          f"passivated: {np.sum(inside)}")
    print(f"  ordinary H: Fermi level minus valence top {fermi-valence_top:.3f} eV")

# Slabs with unlike faces: each Z follows from its own face charge
for name, cell, normal, period, count in (
        ("001", cell_001, (0, 0, 1), 2, 32),
        ("111", cell_111, (1, 1, 1), 4, 32)):
    slab = build_slab(chain_atoms("Ga", count), cell)
    z_ga, z_as, ordinary = face_results(slab, normal, period)
    bonds = slab["hosts"].count("Ga")
    # Tolerance allows for finite thickness and the finite k mesh.
    assert abs(z_ga - rule["Ga"]) < 0.01
    assert abs(z_as - rule["As"]) < 0.01
    assert abs(ordinary - bonds * (1 - rule["Ga"])) < 0.02
    print(f"Ga/As ({name}): Z from face charge, Ga {z_ga:.4f} e, As {z_as:.4f} e")
    print(f"  Ga face with ordinary H and filled bonds: {ordinary:.4f} e per cell")

changed = build_slab(chain_atoms("Ga", 32), cell_001, h_shift=1.0, h_coupling=-4.5)
z_ga, z_as, _ = face_results(changed, (0, 0, 1), 2)
assert abs(z_ga - rule["Ga"]) < 0.01 and abs(z_as - rule["As"]) < 0.01
print(f"Changed H level (+1.0 eV) and coupling (-4.5 eV): "
      f"Z Ga {z_ga:.4f} e, As {z_as:.4f} e")

# Mixed nonpolar face: only the sum of the two charges follows from the count
atoms_110 = []
for layer in range(10):
    r = layer * np.array([2, 0, 2])
    atoms_110 += [("As", r), ("Ga", r + np.array([1, -1, -1]))]
slab_110 = build_slab(atoms_110, cell_110)
assert slab_110["hosts"].count("Ga") == slab_110["hosts"].count("As") == 2
sum_110 = (2 * filled_count(spectrum(slab_110, 6)) - slab_110["valence"]) / 2
assert abs(sum_110 - sum(rule.values())) < 1e-12
print(f"Mixed (110) face: required Z_Ga + Z_As = {sum_110:.4f} e")

# Contact example: rough GaAs values, Ga back face wrongly closed by ordinary H
a_nm, permittivity, electron_barrier, breakdown = 0.565, 12.9, 0.8, 0.4
thickness = 32 * a_nm / 4
area = a_nm**2 / 2
wrong_charge = 2 * (rule["Ga"] - 1)
epsilon = permittivity * const.epsilon_0
sigma = wrong_charge * const.e / (area * 1e-18)
field = sigma / epsilon
drop = field * thickness * 1e-9
# Direct integration for two opposite, slightly broadened charge sheets
z = np.linspace(-1, thickness + 1, 20001) * 1e-9
width = 0.1e-9
def sheet(center):
    return np.exp(-((z - center) / width)**2 / 2) / (width * np.sqrt(2 * np.pi))
density = sigma * (sheet(0) - sheet(thickness * 1e-9))
step = z[1] - z[0]
numerical_field = np.r_[0, np.cumsum((density[1:] + density[:-1]) * step / 2)] / epsilon
numerical_drop = np.sum((numerical_field[1:] + numerical_field[:-1]) * step / 2)
assert abs(numerical_drop / drop - 1) < 1e-5
hole_barrier = gap - electron_barrier
print(f"Inputs: a {a_nm:.3f} nm, relative permittivity {permittivity:.1f}, "
      f"electron barrier {electron_barrier:.2f} eV")
print(f"Slab thickness: {thickness:.3f} nm; surface cell area: {area:.4f} nm2")
print(f"Charge error with ordinary H: {wrong_charge:.3f} e per (001) cell")
print(f"Full compensation: field {field/1e8:.2f} MV/cm, drop {drop:.1f} V")
print(f"Rough breakdown field: {breakdown:.2f} MV/cm")
for s, bending in (("Ga", hole_barrier), ("As", electron_barrier)):
    spurious_field = bending / (thickness * 1e-9)
    transferred = epsilon * spurious_field * area * 1e-18 / const.e
    assert transferred < wrong_charge
    assert spurious_field / 1e8 > breakdown
    print(f"{s} back, ordinary H: minimum false bending {bending:.3f} eV, "
          f"field {spurious_field/1e8:.2f} MV/cm")
    print(f"  charge transfer for that bending: {transferred:.4f} e per cell")

# Evanescent states at zero parallel wave vector, propagated over a/2
up = sum(bond_matrix(d) for d in AS_BONDS if d[2] > 0)
down = sum(bond_matrix(d) for d in AS_BONDS if d[2] < 0)
def slowest_decay(energy):
    zero, one = np.zeros((4, 4)), np.eye(4)
    first = np.block([[zero, one],
                      [-np.linalg.solve(up, down),
                       np.linalg.solve(up, np.diag(energy - LEVELS["As"]))]])
    second = np.block([[zero, one],
                       [-np.linalg.solve(down.T, up.T),
                        np.linalg.solve(down.T, np.diag(energy - LEVELS["Ga"]))]])
    return np.min(abs(np.log(abs(np.linalg.eigvals(second @ first)))))
assert slowest_decay(conduction_bottom + 0.1) < 1e-5
decay = slowest_decay(midgap)
assert decay > 0.01
tail_length = (a_nm / 2) / (2 * decay)
tail = np.exp(-thickness / tail_length)
thermal = np.exp(-gap * const.e / (2 * const.k * 300))
print(f"Midgap metal-induced density decay length: {tail_length:.3f} nm")
print(f"Relative metal-induced density at back face: {tail:.2e}")
print(f"Thermal factor exp(-gap/2kT) at 300 K: {thermal:.2e}")
print("all tests passed")
```

It prints:

```
Model bulk gap: 1.466 eV
Ga: electrons supplied per bond 0.75; bond-rule Z 1.25 e
As: electrons supplied per bond 1.25; bond-rule Z 0.75 e
Ga-Ga (001), 33 layers: valence electrons 131, filled states 68
  Z from state count: 1.2500 e
  gap states per k point, bare slab: 2.00; passivated: 0
  ordinary H: Fermi level minus valence top -0.422 eV
As-As (001), 33 layers: valence electrons 133, filled states 68
  Z from state count: 0.7500 e
  gap states per k point, bare slab: 2.00; passivated: 0
  ordinary H: Fermi level minus valence top 2.771 eV
Ga/As (001): Z from face charge, Ga 1.2500 e, As 0.7500 e
  Ga face with ordinary H and filled bonds: -0.5000 e per cell
Ga/As (111): Z from face charge, Ga 1.2500 e, As 0.7500 e
  Ga face with ordinary H and filled bonds: -0.2500 e per cell
Changed H level (+1.0 eV) and coupling (-4.5 eV): Z Ga 1.2500 e, As 0.7500 e
Mixed (110) face: required Z_Ga + Z_As = 2.0000 e
Inputs: a 0.565 nm, relative permittivity 12.9, electron barrier 0.80 eV
Slab thickness: 4.520 nm; surface cell area: 0.1596 nm2
Charge error with ordinary H: 0.500 e per (001) cell
Full compensation: field 43.94 MV/cm, drop 19.9 V
Rough breakdown field: 0.40 MV/cm
Ga back, ordinary H: minimum false bending 0.666 eV, field 1.47 MV/cm
  charge transfer for that bending: 0.0168 e per cell
As back, ordinary H: minimum false bending 0.800 eV, field 1.77 MV/cm
  charge transfer for that bending: 0.0201 e per cell
Midgap metal-induced density decay length: 0.500 nm
Relative metal-induced density at back face: 1.19e-04
Thermal factor exp(-gap/2kT) at 300 K: 4.81e-13
all tests passed
```
